# Current Through Two Opposed Schottky Contacts on a Wire: a program that tests the result

```python
# Result under test: two opposed ideal thermionic diodes in series carry
#   I = I1*I2*(exp(v)-1)/(I2 + I1*exp(v)),   v = V/VT,  VT = kT/q,
# which becomes Is*tanh(v/2) when I1 = I2 = Is.
# I1, I2: saturation currents of contacts 1 and 2 on a p-type wire.
# V: potential of metal 2 minus metal 1; I > 0: holes flow from 2 to 1.
# V1: wire minus metal 1 (forward if > 0); V2: metal 2 minus wire (reverse if > 0).
# Barriers are in eV, all other quantities in SI units unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0

# Rough typical inputs: platinum silicide contacts on a p-type silicon wire
T = 200.0
barrier1, barrier2 = 0.25, 0.27
diameter, length = 200e-9, 2e-6
doping = 1e22
masses = np.array([0.16, 0.49]) * m0      # light and heavy holes
eps = 11.7 * eps0
mobility = 900e-4
acceptor_depth = 0.045                    # eV
VT = kB * T / q
area = np.pi * diameter**2 / 4

# ---------- Thermionic emission ----------
A_star = 4 * np.pi * q * kB**2 * masses.sum() / h**3


def richardson_current(barrier, temperature=T):
    return area * A_star * temperature**2 * np.exp(-barrier * q / (kB * temperature))


nodes, weights = np.polynomial.legendre.leggauss(80)
kappa, w = 3.5 * (nodes + 1), 3.5 * weights
kx, kp = np.meshgrid(kappa, kappa, indexing="ij")
measure = np.outer(w, w) * kx * kp


def flux_current(barrier):
    """One-way current from a wavevector integral with Fermi-Dirac filling."""
    filling = 1 / (np.exp(barrier / VT + kx**2 + kp**2) + 1)
    integral = np.sum(measure * filling)
    total = 0.0
    for m in masses:
        k_thermal = np.sqrt(2 * m * kB * T) / hbar
        total += q * 2 / (2 * np.pi)**3 * 2 * np.pi * hbar * k_thermal**4 / m * integral
    return area * total


I1, I2 = richardson_current(barrier1), richardson_current(barrier2)
flux_error = max(abs(flux_current(b) / richardson_current(b) - 1)
                 for b in (barrier1, barrier2))
assert flux_error < 1e-6


# ---------- Closed form against direct flux balance ----------
def closed_form(V, Ia, Ib):
    v = V / VT
    return Ia * Ib * np.expm1(v) / (Ib + Ia * np.exp(v))


def balance(V, b1=barrier1, b2=barrier2):
    """Find the wire potential at which both contacts carry the same net current."""
    def net1(V1):
        return flux_current(b1 - V1) - flux_current(b1)

    def net2(V1):
        return flux_current(b2) - flux_current(b2 + V - V1)

    V1 = brentq(lambda u: (net1(u) - net2(u)) / I1, min(0, V), max(0, V),
                xtol=1e-15, rtol=1e-14)
    return net1(V1), V1


worst = 0.0
for V in (-0.3, -0.1, -0.03, -0.005, 0.005, 0.03, 0.1, 0.3):
    direct = balance(V)[0]
    worst = max(worst, abs(direct / closed_form(V, I1, I2) - 1))
    same = balance(V, barrier1, barrier1)[0]
    worst = max(worst, abs(same / (I1 * np.tanh(V / (2 * VT))) - 1))
assert worst < 1e-5          # remaining difference: Fermi-Dirac tail

# Symbolic solution of the series condition and its identical-contact limit
a, b, x = sp.symbols("a b x", positive=True)      # x = exp(v/2)
current, v_sym = sp.symbols("current v")
solution = sp.solve(sp.Eq(1 + current / a, x**2 * (1 - current / b)), current)[0]
tanh_in_x = sp.tanh(v_sym / 2).rewrite(sp.exp).subs(v_sym, 2 * sp.log(x))
assert sp.simplify(solution.subs(b, a) - a * tanh_in_x) == 0

# Point symmetry, slopes, saturation and voltage division, all from the balance
V0 = VT * np.log(I2 / I1)
assert abs(V0 - (barrier1 - barrier2)) < 1e-12
for d in (0.01, 0.04, 0.15):
    pair = balance(V0 + d)[0] + balance(V0 - d)[0]
    assert abs(pair - (I2 - I1)) < 1e-5 * I1
    shifted = (I2 - I1) / 2 + (I1 + I2) / 2 * np.tanh(d / (2 * VT))
    assert abs(balance(V0 + d)[0] - shifted) < 1e-5 * I1


def slope(V, step=1e-4):
    return (balance(V + step)[0] - balance(V - step)[0]) / (2 * step)


R_zero = VT / I1 + VT / I2
assert abs(slope(0.0) * R_zero - 1) < 1e-4
slope_max = (I1 + I2) / (4 * VT)
assert abs(slope(V0) / slope_max - 1) < 1e-4
assert slope(V0) > slope(V0 + 0.01) and slope(V0) > slope(V0 - 0.01)
V1_limit = VT * np.log1p(I2 / I1)
I_far, V1_far = balance(0.4)
assert abs(V1_far / V1_limit - 1) < 1e-5 and abs(I_far / I2 - 1) < 1e-5
assert abs(balance(-0.4)[0] / I1 + 1) < 1e-5

# ---------- Size of the neglected effects ----------
Nv = 2 * np.sum((masses * kB * T / (2 * np.pi * hbar**2))**1.5)
# Neutral-wire hole density from acceptor occupation (degeneracy four)
holes = brentq(lambda p: p / doping - 1 / (1 + 4 * p / Nv * np.exp(acceptor_depth / VT)),
               1e-6 * doping, doping)
fermi_depth = VT * np.log(Nv / holes)
bend1, bend2 = barrier1 - fermi_depth, barrier2 - fermi_depth
R_wire = length / (q * holes * mobility * area)
v_emission = A_star * T**2 / (q * Nv)


def peak_field(bending):
    y = bending / VT
    return np.sqrt(2 * q * doping * VT / eps * (y - 1 + np.exp(-y)))


def lowering(F):
    return np.sqrt(q * F / (4 * np.pi * eps))


def tunnel_factor(F):
    """Thermal average of transmission through a parabolic barrier top."""
    x_top = np.sqrt(q / (16 * np.pi * eps * F))
    beta = hbar * np.sqrt(2 * q * F / (masses * x_top)) / (2 * np.pi * kB * T)
    assert np.all(beta < 1)
    return np.sum(masses * np.pi * beta / np.sin(np.pi * beta)) / masses.sum()


# Peak field against direct integration of Poisson's equation (scaled units)
target = bend1 / VT


def reached(s, y):
    return y[0] - target


reached.terminal = True
poisson = solve_ivp(lambda s, y: [y[1], 1 - np.exp(-y[0])], (0, 40), [1e-4, 1e-4],
                    events=reached, rtol=1e-9, atol=1e-12)
field_scale = np.sqrt(q * doping * VT / eps)
assert abs(poisson.y_events[0][0][1] * field_scale / peak_field(bend1) - 1) < 1e-4

# Image-force maximum and its curvature, found numerically (distance in nm)
F_test = peak_field(bend2 + 0.1)


def image_barrier(nm):
    return -q / (16 * np.pi * eps * nm * 1e-9) - F_test * nm * 1e-9


top = minimize_scalar(lambda s: -image_barrier(s), bounds=(0.2, 50), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.fun / lowering(F_test) - 1) < 1e-7
step = 0.01
curvature = -(image_barrier(top.x + step) - 2 * image_barrier(top.x)
              + image_barrier(top.x - step)) / (step * 1e-9)**2
assert abs(curvature / (2 * F_test / (top.x * 1e-9)) - 1) < 1e-3

# Thermal average over a parabolic barrier against quadrature
for beta in (0.2, 0.4):
    average = quad(lambda u: np.exp(-u) / (1 + np.exp(-u / beta)), -30, 60,
                   points=[0], limit=300)[0]
    assert abs(average / (np.pi * beta / np.sin(np.pi * beta)) - 1) < 1e-7


def corrected(V, effects):
    """Series current for V > 0 with the named effects included.

    Image force and tunnelling count as changes from zero bias, diffusion counts
    in full. The near-zero total at 0.1 V depends on this choice.
    Diffusion uses the low-field mobility without saturation of the drift speed,
    which understates the loss in this formula. Fields are those of a planar contact.
    """
    def factor(bending, bending_zero):
        F, F_zero = peak_field(bending), peak_field(bending_zero)
        result = 1.0
        if "image" in effects:
            result *= np.exp((lowering(F) - lowering(F_zero)) / VT)
        if "tunnel" in effects:
            result *= tunnel_factor(F) / tunnel_factor(F_zero)
        if "diffusion" in effects:
            result /= 1 + v_emission / (mobility * F)
        return result

    def forward(V1):
        return I1 * factor(bend1 - V1, bend1) * np.expm1(V1 / VT)

    def mismatch(V1):
        I = forward(V1)
        V2 = V - V1 - (R_wire * I if "resistance" in effects else 0.0)
        return (I + I2 * factor(bend2 + V2, bend2) * np.expm1(-V2 / VT)) / I2

    return forward(brentq(mismatch, 0, VT * np.log1p(50 * I2 / I1), xtol=1e-15))


effect_names = ("image", "tunnel", "diffusion", "resistance")
for V in (0.1, 0.5):
    assert abs(corrected(V, ()) / closed_form(V, I1, I2) - 1) < 1e-9


def depletion_width(bending):
    return np.sqrt(2 * eps * bending / (q * doping))


width_sum = depletion_width(bend1) + depletion_width(bend2 + 0.5)
assert width_sum < length

# ---------- Output ----------
pA = 1e12
print(f"temperature {T:.0f} K, thermal voltage {VT*1e3:.3f} mV")
print(f"hole barriers 1, 2: {barrier1:.2f}, {barrier2:.2f} eV")
print(f"wire diameter {diameter*1e9:.0f} nm, length {length*1e9:.0f} nm")
print(f"contact area {area*1e4:.4e} cm2")
print(f"doping {doping*1e-6:.1e} cm^-3, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"hole masses {masses[0]/m0:.2f}, {masses[1]/m0:.2f} electron masses")
print(f"relative permittivity {eps/eps0:.1f}, acceptor depth {acceptor_depth*1e3:.0f} meV")
print(f"Richardson constant {A_star*1e-4:.2f} A/(cm2 K2)")
print(f"saturation currents I1, I2: {I1*pA:.2f}, {I2*pA:.2f} pA")
print(f"ratio I1/I2: {I1/I2:.4f}")
print(f"flux integral vs Richardson, relative difference {flux_error:.1e}")
print(f"flux balance vs closed forms, worst relative difference {worst:.1e}")
print("V (V) | v | I unequal (pA) | I identical, both barrier 1 (pA)")
for V in (-0.10, -0.05, -0.02, 0.0, 0.02, 0.05, 0.10):
    print(f"{V:6.2f} | {V/VT:7.4f} | {closed_form(V, I1, I2)*pA:8.2f} | "
          f"{I1*np.tanh(V/(2*VT))*pA:8.2f}")
print(f"symmetry point V0 {V0*1e3:.2f} mV, current there {(I2-I1)/2*pA:.2f} pA")
print(f"largest slope {slope_max*1e9:.3f} nS")
print(f"zero-bias resistance {R_zero*1e-6:.2f} Mohm")
for V in (0.05, 0.10):
    V1_now = balance(V)[1]
    print(f"at {V:.2f} V: V1 {V1_now*1e3:.3f} mV, V2 {(V-V1_now)*1e3:.3f} mV")
print(f"upper limit of V1 {V1_limit*1e3:.3f} mV")
print("Neglected effects, change of current (image, tunnel: from zero bias; diffusion: in full, no drift saturation):")
for V in (0.1, 0.5):
    ideal = closed_form(V, I1, I2)
    print(f"at {V:.1f} V ideal current {ideal*pA:.2f} pA")
    for name in effect_names:
        print(f"  {name}: {100*(corrected(V, (name,))/ideal-1):+.2f} %")
    full = corrected(V, effect_names)
    print(f"  all together: {100*(full/ideal-1):+.2f} %, current {full*pA:.2f} pA")
print(f"band bending at zero bias 1, 2: {bend1:.4f}, {bend2:.4f} V")
print(f"ionised acceptor fraction {holes/doping:.3f}")
print(f"degeneracy ratio p/Nv {holes/Nv:.2e}")
print(f"wire resistance {R_wire*1e-6:.3f} Mohm, drop I2*R {I2*R_wire*1e3:.3f} mV")
print(f"peak field at contact 2, V2 = 0.5 V: {peak_field(bend2+0.5)*1e-8:.4f} MV/cm")
print(f"sum of depletion widths, V2 = 0.5 V: {width_sum*1e9:.0f} nm")
print(f"surface charge that empties the wire {doping*diameter/4*1e-4:.1e} cm^-2")
I2_warm = richardson_current(barrier2, 300.0)
print(f"I2 at 300 K {I2_warm*1e9:.2f} nA, drop with same R {I2_warm*R_wire*1e3:.1f} mV")
print(f"thermal voltage at 300 K {kB*300/q*1e3:.2f} mV")
print("every check passed")
```

Printed output:

```
temperature 200 K, thermal voltage 17.235 mV
hole barriers 1, 2: 0.25, 0.27 eV
wire diameter 200 nm, length 2000 nm
contact area 3.1416e-10 cm2
doping 1.0e+16 cm^-3, mobility 900 cm2/Vs
hole masses 0.16, 0.49 electron masses
relative permittivity 11.7, acceptor depth 45 meV
Richardson constant 78.11 A/(cm2 K2)
saturation currents I1, I2: 492.28, 154.25 pA
ratio I1/I2: 3.1914
flux integral vs Richardson, relative difference 1.3e-07
flux balance vs closed forms, worst relative difference 2.5e-07
V (V) | v | I unequal (pA) | I identical, both barrier 1 (pA)
 -0.10 | -5.8023 |  -486.10 |  -489.31
 -0.05 | -2.9011 |  -395.80 |  -440.98
 -0.02 | -1.1605 |  -169.01 |  -257.38
  0.00 |  0.0000 |     0.00 |     0.00
  0.02 |  1.1605 |    96.45 |   257.38
  0.05 |  2.9011 |   143.31 |   440.98
  0.10 |  5.8023 |   153.64 |   489.31
symmetry point V0 -20.00 mV, current there -169.01 pA
largest slope 9.378 nS
zero-bias resistance 146.74 Mohm
at 0.05 V: V1 4.403 mV, V2 45.597 mV
at 0.10 V: V1 4.681 mV, V2 95.319 mV
upper limit of V1 4.698 mV
Neglected effects, change of current (image, tunnel: from zero bias; diffusion: in full, no drift saturation):
at 0.1 V ideal current 153.64 pA
  image: +13.51 %
  tunnel: +1.77 %
  diffusion: -12.58 %
  resistance: -0.00 %
  all together: +0.90 %, current 155.03 pA
at 0.5 V ideal current 154.25 pA
  image: +52.65 %
  tunnel: +8.37 %
  diffusion: -8.07 %
  resistance: +0.00 %
  all together: +51.88 %, current 234.27 pA
band bending at zero bias 1, 2: 0.1396, 0.1596 V
ionised acceptor fraction 0.918
degeneracy ratio p/Nv 1.65e-03
wire resistance 0.481 Mohm, drop I2*R 0.074 mV
peak field at contact 2, V2 = 0.5 V: 0.0446 MV/cm
sum of depletion widths, V2 = 0.5 V: 426 nm
surface charge that empties the wire 5.0e+10 cm^-2
I2 at 300 K 64.32 nA, drop with same R 30.9 mV
thermal voltage at 300 K 25.85 mV
every check passed
```
